Potential of a sinusoidal surface charge on a dielectric half-space

An insulating surface exposed to a plasma collects charge from the electrons and ions that strike it. If some places receive more of one sign than others, for instance because a mask has shadowed them, the surface can be left with a pattern of positive and negative regions. The pattern produces an electric field in the space above, where it can deflect arriving particles. How large is the potential, and how far above the surface does it reach? A charge that varies as a cosine answers both questions, and other periodic patterns can be built from cosines.

Let the dielectric fill the half-space z < 0 and let vacuum fill z > 0. The plane z = 0 carries the free charge per unit area

σ(x) = σ₀ cos(kx), k = 2π/L,

where L is the period of the pattern. Nothing depends on y. The dielectric is linear and isotropic, with relative permittivity ε, and the charge is static and given in advance. Free charge means the charge deposited on the surface; the polarization charge with which the dielectric responds is not counted in σ and enters through ε. SI units are used. The vacuum side contains no space charge, and for the present there are no electrodes nearby.

The electric field is E = −∇φ. Away from the surface there is no free charge and the permittivity is uniform, so the potential obeys Laplace's equation on each side:

∂²φ/∂x² + ∂²φ/∂z² = 0.

At z = 0 two conditions join the sides. The potential is continuous, because a jump would mean an infinite field. The second condition is Gauss's law for a flat box enclosing a small piece of the surface: the displacement leaving through the top, minus that entering through the bottom, equals the free charge inside. With D_z = −ε₀ ∂φ/∂z above and D_z = −ε₀ε ∂φ/∂z below,

−ε₀ (∂φ/∂z)₀₊ + ε₀ε (∂φ/∂z)₀₋ = σ₀ cos(kx).

Finally, the potential is required to have the period L of the charge and to remain bounded as z → ±∞.

One could now guess a product of a cosine and an exponential. To prove that no other solution exists, it is better to leave the dependence on x open and to extract the Fourier components of φ. For n = 1, 2, 3, … define

fₙ(z) = (2/L) ∫₀ᴸ φ(x,z) cos(nkx) dx.

Differentiate twice with respect to z and use Laplace's equation to replace ∂²φ/∂z² by −∂²φ/∂x²:

fₙ″ = −(2/L) ∫₀ᴸ (∂²φ/∂x²) cos(nkx) dx.

Two integrations by parts move the x derivatives onto the cosine. The first gives

∫₀ᴸ (∂²φ/∂x²) cos(nkx) dx = [(∂φ/∂x) cos(nkx)]₀ᴸ + nk ∫₀ᴸ (∂φ/∂x) sin(nkx) dx.

The bracket vanishes because both factors have the same values at x = 0 and x = L. The second gives

∫₀ᴸ (∂φ/∂x) sin(nkx) dx = [φ sin(nkx)]₀ᴸ − nk ∫₀ᴸ φ cos(nkx) dx,

and its bracket vanishes too. The original integral is therefore −(nk)² ∫φ cos(nkx) dx, and the two minus signs combine to give

fₙ″ = (nk)² fₙ.

The sign decides the character of the solution: with a plus sign the solutions are exponentials, not oscillations. Above the surface the general solution is

fₙ = Aₙ exp(−nkz) + Bₙ exp(nkz), z > 0.

The second term grows without limit, so boundedness requires Bₙ = 0. Below the surface z is negative, and the same argument leaves only the multiple of exp(nkz). Continuity at z = 0 makes the two coefficients equal. Both sides are then covered by

fₙ(z) = Aₙ exp(−nk|z|).

The surface condition fixes Aₙ. Multiply it by (2/L) cos(nkx) and integrate over a period. On the right the result is σ₀ for n = 1 and zero for every other n, since cosines with different n are orthogonal. On the left the slopes are fₙ′(0₊) = −nkAₙ and fₙ′(0₋) = +nkAₙ, so that

−ε₀(−nkAₙ) + ε₀ε(nkAₙ) = ε₀(1 + ε) nk Aₙ.

The two sides of the surface add, because the field points away from positive charge both upwards and downwards. For n = 1,

A₁ = σ₀ / [ε₀(1 + ε)k],

and for n ≥ 2, Aₙ = 0. The sine components obey the same equations, but the charge has no sine part, so they vanish as well. There remains the average of φ over x. It obeys f₀″ = 0 and is linear in z; a linear function that stays bounded is constant. Continuity makes the constant the same on both sides, and it is set to zero as the reference of potential. All Fourier components are now known, and they determine φ completely:

φ(x,z) = φ₀ cos(kx) exp(−k|z|),

φ₀ = σ₀ / [ε₀(1 + ε)k] = σ₀L / [2πε₀(1 + ε)].

The potential falls by a factor e over the height

1/k = L/(2π),

which is the period divided by 2π, about one sixth of the period. Over a full period it falls by exp(2π), a factor of more than 500.

The reason lies in Laplace's equation. A potential that alternates along x has curvature in that direction, and the curvature along z must cancel it. Close spacing along x means strong curvature, hence rapid decay along z. Seen from far above, positive and negative stripes lie at nearly the same distance and their contributions cancel. The permittivity appears in the amplitude but not in the vacuum decay length, since the equation that governs the decay in vacuum does not contain it.

The field in vacuum follows by differentiation:

E_x = kφ₀ sin(kx) exp(−kz),
E_z = kφ₀ cos(kx) exp(−kz).

Since sin² + cos² = 1, its magnitude is kφ₀ exp(−kz) at every x. Above the crest of the charge the field is vertical; above a line where the charge is zero it is horizontal and equally strong. Just above the surface the magnitude is

kφ₀ = σ₀ / [ε₀(1 + ε)],

in which the period has dropped out. At fixed σ₀, a pattern with a longer period has a larger potential but the same surface field.

Coulomb's law provides a consistency check on this field, and shows what the dielectric does. The polarization charge is taken from the solution just found. Just below the surface E_z = −kφ₀ cos(kx). The polarization charge on the surface is the polarization component along the outward normal, which is +z:

σ_pol = ε₀(ε − 1)E_z(0₋) = −ε₀(ε − 1)kφ₀ cos(kx) = −[(ε − 1)/(ε + 1)] σ.

The total charge is σ + σ_pol = 2σ/(1 + ε). The dielectric cancels part of the deposited charge with charge of the opposite sign; for ε = 9 the part is four fifths. Now treat this total as a sheet in empty space and divide it into lines parallel to y. A line with charge λ per length has the field λ/(2πε₀r) at distance r, and its vertical part carries a further factor z/r. Hence

E_z = (1/2πε₀) · [2σ₀/(1 + ε)] ∫ cos(kx′) z / [(x − x′)² + z²] dx′,

with x′ running from −∞ to ∞. Put x′ = x + u and expand cos(kx + ku); the part with sin(ku) is odd and integrates to zero. What remains is cos(kx) times

∫ cos(ku) z/(u² + z²) du = π exp(−kz).

This follows by closing the contour for exp(iku) in the upper half-plane, where the pole at u = iz contributes 2πi · z exp(−kz)/(2iz). The result is

E_z = σ₀ cos(kx) exp(−kz) / [ε₀(1 + ε)],

in agreement with the field found above.

The boundary problem was also solved numerically on a grid, with no exponential assumed. The permittivity was 9, and grounded planes were placed 1.5 periods above and below the surface. With 32 grid points per period the amplitude differed from the formula by 0.317 % of its value, and with 64 points by 0.080 %. The error falls fourfold when the spacing is halved, as expected of a grid error of second order. The decay rate, measured between the surface and half a period above it on the finer grid, was 0.9992 k.

Real patterns often have sharp edges. Consider stripes of charge +σ₀ and −σ₀, each half a period wide. Their Fourier series is

σ = (4σ₀/π) [cos(kx) − cos(3kx)/3 + cos(5kx)/5 − …].

The equations are linear, so each term produces its own potential. The nth harmonic has wave number nk; its potential therefore carries a further factor 1/n and decays as exp(−nkz):

φ = (4φ₀/π) [cos(kx) exp(−kz) − cos(3kx) exp(−3kz)/9 + …].

Relative to the first term, the second has the size exp(−2kz)/9. Fine detail is lost first, and at a sufficient height the stripes act like a cosine with amplitude 4σ₀/π. In the numerical solution for such stripes, the greatest difference from the first term was 13.6 % of that term's amplitude at the surface on the 64-point grid; finer grids and the series itself give 13.9 %. Half a period higher the grid gave 0.08 % of the local amplitude. Most of this is grid error in the first term, since the third harmonic there is only exp(−2π)/9, or 0.02 %; either way, little besides the first term is left.

An infinitely deep dielectric is an idealization. Suppose instead that it is a film of thickness d on a grounded conductor. The solution below the surface must vanish at z = −d, which selects

φ = A cos(kx) sinh[k(z + d)]/sinh(kd), −d < z < 0.

Its slope at the surface is kA coth(kd) cos(kx), in place of kA cos(kx). The surface condition becomes ε₀kA + ε₀εkA coth(kd) = σ₀, so

A = σ₀ / {ε₀k[1 + ε coth(kd)]}.

For kd ≫ 1 the hyperbolic cotangent tends to 1 and the half-space returns. For kd ≪ 1 it tends to 1/(kd), and A approaches σ₀d/(ε₀ε): each part of the film then acts as a small parallel-plate capacitor, independent of its neighbours. The potential no longer grows with the period, but in the vacuum above it still decays over L/(2π).

A mean charge behaves differently. Let σ_m be the uniform part of the charge on the film, and place a second grounded electrode at height H. The average potential is linear on each side. If its surface value is φ_m, the field is φ_m/H above and φ_m/d below, both directed away from the surface when φ_m is positive, and Gauss's law gives

σ_m = ε₀φ_m (ε/d + 1/H).

For a remote electrode φ_m = σ_md/(ε₀ε). This part falls linearly to zero over the whole distance H, and so hardly changes over the height of the pattern. The exponential law holds for the alternating part of the charge alone.

As an example, take an aluminium nitride film 500 nm thick on a grounded conductor, facing an argon plasma. Its relative permittivity is roughly 9. The period is chosen as 1000 nm and the charge amplitude as 0.30 µC/cm², which is about 1.9 × 10¹² elementary charges per cm². The decay length is

1/k = 1000 nm/(2π) = 159 nm.

In these units ε₀ is 0.0885 µC/cm² per MV/cm, so the surface field is

kφ₀ = 0.30/(0.0885 × 10) MV/cm = 0.339 MV/cm.

Since 1 MV/cm equals 0.1 V/nm, the potential amplitude is

φ₀ = 0.0339 V/nm × 159 nm = 5.4 V.

Between the crest and the trough of the charge the surface potential changes by 10.8 V. The amplitude is 2.9 V at a height of 100 nm, 1.5 V at 200 nm, 0.23 V at 500 nm and 0.01 V at 1000 nm. It has fallen to 1 % at 733 nm. These figures treat the charge as smooth. It consists of elementary charges some 7 nm apart at the crest, and if they were placed at random they would add an irregular potential of about 0.03 V at 500 nm and 0.02 V at 1000 nm, which at the greater height exceeds the pattern itself; repulsion between the charges would reduce it. A charged particle with an energy of a few electronvolts thus feels the pattern mainly in the last few hundred nanometres before the surface; a slower one feels it from higher up.

How good is the half-space for this film? Here kd = π, and the film formula lowers the amplitude by 0.34 %. The crystal is also slightly anisotropic. With its c axis along z, rough values are ε_x = 8.5 and ε_z = 9.5. Inside the film Laplace's equation is replaced by ε_x ∂²φ/∂x² + ε_z ∂²φ/∂z² = 0, so the decay rate there is q = k√(ε_x/ε_z), or 0.946 k. The surface condition contains ε_zq = k√(ε_xε_z), and ε is therefore replaced by √(ε_xε_z). With these values, whose geometric mean happens to lie close to 9, this raises the amplitude by only 0.14 %; other quoted pairs, such as 9.0 and 10.7 or 7.8 and 9.3, would shift it by about −7.5 % or +5 %. The vacuum decay length stays as it was.

Aluminium nitride is piezoelectric as well, so the field strains it and the strain adds to the displacement. For a rough estimate, consider a uniform field along z and a film free of stress in that direction. With stiffness c and piezoelectric constant p, zero stress means cS = pE for the strain S. The displacement is then ε₀ε_zE + pS = (ε₀ε_z + p²/c)E. With p roughly 150 µC/cm² and c roughly 390 GPa, ε_z rises by 6.9 %, and the potential amplitude falls by about 3 % from its anisotropic value. The periodic field also causes sideways and shear strains, which this estimate leaves out and which can change the figure by about one percentage point. For the values chosen the correction is the largest of the three, though no larger than the uncertainty in the permittivities and small beside the uncertainty in any assumed charge. The crystal's uniform spontaneous polarization is taken to be compensated on average; any remainder would belong to the mean charge. The assumption is a strong one: at roughly 9 µC/cm² this polarization is about 30 times σ₀, so that a remainder of 1 % of it would hold the film surface at about 5 V, and its change over some tens of kelvin amounts to about a tenth of σ₀.

That mean charge deserves attention. If it is 1 % of σ₀, the film formula with a remote upper electrode gives

φ_m = 0.01σ₀d/(ε₀ε) = 0.19 V

for ε = 9. The mean field is vertical, so ε_z with its piezoelectric increase is the better value here; it lowers φ_m to about 0.17 V.

At the surface this is small compared with 5.4 V. At 500 nm it is comparable with the 0.23 V left of the pattern, and at 1000 nm it is much larger than the pattern's 0.01 V. A slight imbalance of charge can thus dominate the potential at a height of one period, although, being nearly uniform, it does not deflect particles sideways.

The plasma is not a vacuum, but it is nearly one on this scale. For a rough electron density of 10¹¹ cm⁻³ and an electron temperature of 3 eV, the Debye length is about 41 000 nm, far more than 159 nm. A space charge ρ cos(kx), uniform in z, has the potential ρ cos(kx)/(ε₀k²), as substitution into Poisson's equation shows. Taking for ρ the full plasma charge density, enlarged by the factor exp(eφ₀/kT_e) to be generous, gives about 3 × 10⁻⁴ V. At a gas pressure of 0.010 Torr and 300 K, with a rough collision cross-section of 10⁻¹⁵ cm², an electron travels about 3 × 10⁷ nm between collisions, so an avalanche cannot develop within the pattern's field.

The sheath above a floating surface adds a vertical field of the order of the electron temperature, in volts, divided by the Debye length, here 7 × 10⁻⁴ MV/cm. Being nearly uniform over the pattern, it leaves the alternating part alone. The pattern's field has dropped to this value at z = (1/k) ln(0.339/0.000737), or about 1000 nm. Above roughly one period, therefore, the sheath field is the stronger of the two. If the wafer is biased and the sheath field is stronger, the crossover lies lower.

Can the film hold the charge? The field in it has the same magnitude kφ₀ just below the surface, about 7 % of a rough breakdown field of 5 MV/cm. Suppose that the electrons sit in traps of depth W = 1.0 eV. In a field F, tunnelling out has a probability of order exp(−G), where G is twice the integral of the decay constant √[2m(W − eFx)]/ħ from x = 0 to W/(eF):

G = 4√(2m) W^(3/2) / (3ħeF).

With a rough tunnelling mass of 0.3 electron masses, G is about 110, and tunnelling straight from the trap level is negligible.

Thermal release is another matter. For its electron to supply net negative charge, a trap must be negative when filled and neutral when empty. It then does not attract the escaped electron as a point charge, and the barrier stays near W. For a wafer at 350 K and a rough attempt rate of 10¹³ s⁻¹, the release time over the full barrier is exp(W/kT)/(10¹³ s⁻¹), or about 25 s. An electron that heat has lifted part of the way can also tunnel through the thin upper part of the barrier, which can shorten this time several-fold.

A shorter time follows if the emptied trap does attract the electron as a point charge, so that the field lowers the barrier. For a trap well inside the film, and with a = e/(4πε₀ε_f), where ε_f ≈ 4.5 is the permittivity for fast motion, the lowering in volts is the minimum of a/r + Fr over the distance r. It lies at r = √(a/F) and equals 2√(aF), here 0.21 V. The barrier would then be 0.79 eV and the release time about 25 ms. For a trap at the surface itself the vacuum side does not screen, and ε_f is replaced roughly by (1 + ε_f)/2. The lowering is then nearly 0.27 V, or slightly less if the escaping electron's own image charge is counted, and the release time is only a few milliseconds. This uses the field of a smooth sheet, but the barrier lies about 4 nm from the trap, less than the 7 nm between charges, where the field of the neighbours is weaker. For charges on a square array the lowering is about 0.18 to 0.21 V and the time some tens of milliseconds, and the gain from tunnelling near the top of the barrier shrinks for the same reason. All these times depend exponentially on the assumed depth, so they are orders of magnitude at best.

These times should be compared with that in which the plasma can change the charge. The ion current density to the surface, estimated as 0.61 en√(kT_e/M) with M the argon mass, is 2.6 mA/cm², and it delivers 0.30 µC/cm² in 0.11 ms. Under these assumptions the plasma can renew the pattern much faster than heat removes it, even if the shortest release time is used. Once the plasma is off, electrons in traps that are neutral when empty would escape over seconds to tens of seconds, and the negative charge would last longer if they were caught again nearby. The loss of trapped positive charge is not estimated here.

The same comparison shows where the model stands beside a real process. The film thickness, pressure, plasma density and electron temperature are of the order met in low-pressure processing, while the charge amplitude is a choice and not a measured value. The assumption most at risk is that the charge is given. On a bare flat surface under uniform exposure, positive regions attract electrons and negative regions attract ions, and a potential of 5.4 V is large enough to redirect electrons with a temperature of 3 eV. The pattern would then tend to be levelled within a time of the order of 0.1 ms, unless shadowing or a similar cause maintains it. Since φ₀ is proportional to σ₀, losing half of the charge amplitude halves the potential, a far larger change than the corrections of a few per cent found above. The decay length does not depend on σ₀, and it stays at L/(2π) as long as the surface is flat and the period unchanged. In trenches or beside tall masks the surface is not flat, and neither the amplitude nor the simple exponential can be carried over without solving the problem for that shape. The values used here are collected in the numerical output.

Calculated quantities

```
grid amplitude error, 32 per period: 0.317 %
grid amplitude error, 64 per period: 0.080 %
grid decay rate / k: 0.99920
stripes minus fundamental, surface: 13.6 %
same, half a period up: 0.08 %
period: 1000 nm
charge amplitude: 0.30 uC/cm2
elementary charges: 1.87e+12 per cm2
relative permittivity (rough): 9.0
wave number k: 0.00628 1/nm
decay length 1/k: 159.2 nm
potential amplitude phi0: 5.393 V
peak-to-peak surface potential: 10.79 V
surface field k*phi0: 0.339 MV/cm
amplitude at 100 nm: 2.8769 V
amplitude at 200 nm: 1.5348 V
amplitude at 500 nm: 0.2330 V
amplitude at 1000 nm: 0.0101 V
height where 1 % remains: 733 nm
total/free surface charge: 0.200
film thickness: 500 nm
amplitude change, finite film: -0.34 %
eps_x, eps_z (rough): 8.5, 9.5
amplitude change, anisotropy: 0.14 %
decay rate inside / k: 0.946
piezo constant (rough): 150 uC/cm2
elastic stiffness (rough): 390 GPa
piezo stiffening of eps_z: 6.9 %
amplitude change, piezo: -2.9 %
potential of 1 % mean charge: 0.188 V
plasma density (rough): 1.0e+11 cm^-3
electron temperature (rough): 3.0 eV
Debye length: 40717 nm
space-charge potential, generous: 2.8e-04 V
sheath field scale Te/Debye: 7.37e-04 MV/cm
height where it equals pattern: 976 nm
AlN breakdown field (rough): 5.0 MV/cm
surface field / breakdown: 0.068
gas pressure: 0.010 Torr
gas temperature: 300 K
collision cross-section (rough): 1e-15 cm2
electron free path: 3.1e+07 nm
trap depth (rough): 1.0 eV
tunnelling mass (rough): 0.3 m_e
tunnelling exponent: 110
fast permittivity (rough): 4.5
trap barrier lowering: 0.208 eV
wafer temperature: 350 K
attempt rate (rough): 1e+13 1/s
thermal release time: 25.2 ms
ion current density: 2.63 mA/cm2
time to supply sigma0: 0.114 ms
```
